# Debugging a numerical check: Anisotropic Gaussian for hydrogen in a magnetic field of any strength

```python
"""
Hydrogen atom (fixed nucleus, no spin, no relativity) in a magnetic field B.
Atomic units: H = p^2/2 + B L_z/2 + B^2 rho^2/8 - 1/r, states with m = 0.
Trial function: exp(-rho^2/(4 a^2) - z^2/(4 b^2)); a, b = rms widths in x and z.
Result under test, with eps = a/b and L = artanh(sqrt(1-eps^2))/sqrt(1-eps^2):
  E = 1/(4a^2) + 1/(8b^2) + B^2 a^2/4 - sqrt(2/pi) L/b,
  optimum: b = sqrt(pi/2) (1-eps^2) / (4 (L-1)),
           B^2 a^4 = 1 - eps^2 (1 - eps^2 L) / (2 (L-1)).
Binding energy W = B/2 - E. Accurate values come from a large Laguerre basis
in the parabolic coordinates u = r+z, v = r-z.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import erfcx

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
TESLA = physical_constants["atomic unit of mag. flux density"][0]


def shape_factor(eps):
    s2 = 1 - eps**2
    if abs(s2) < 1e-7:
        return 1 + s2 / 3
    s = np.sqrt(abs(s2))
    return np.arctanh(s) / s if s2 > 0 else np.arctan(s) / s


def energy_parts(a, b, B):
    """Kinetic, diamagnetic and (positive) Coulomb expectation values."""
    return (1 / (4 * a**2) + 1 / (8 * b**2), B**2 * a**2 / 4,
            np.sqrt(2 / np.pi) * shape_factor(a / b) / b)


def total_energy(a, b, B):
    kin, dia, coul = energy_parts(a, b, B)
    return kin + dia - coul


def stationary_point(eps):
    """Widths a, b and the value of B^2 a^4 belonging to the ratio eps."""
    L = shape_factor(eps)
    b = np.sqrt(np.pi / 2) * (1 - eps**2) / (4 * (L - 1))
    return eps * b, b, 1 - eps**2 * (1 - eps**2 * L) / (2 * (L - 1))


def field_of_ratio(eps):
    a, b, b2a4 = stationary_point(eps)
    return np.sqrt(b2a4) / a**2


def optimum(B):
    eps = brentq(lambda e: np.log(field_of_ratio(e) / B), 0.01, 1 - 1e-5,
                 xtol=1e-14)
    a, b, _ = stationary_point(eps)
    return eps, a, b


def parts_by_quadrature(a, b, B):
    """The same three parts from their definition, gradient by differences."""
    x, wx = np.polynomial.legendre.leggauss(200)
    rmax = 11 * max(a, b)
    r, wr = (x + 1) * rmax / 2, wx * rmax / 2
    c, wc = (x + 1) / 2, wx / 2
    R, C = np.meshgrid(r, c, indexing="ij")
    rho, z = R * np.sqrt(1 - C**2), R * C
    weight = np.outer(wr, wc) * R**2

    def psi(p, q):
        return np.exp(-p**2 / (4 * a**2) - q**2 / (4 * b**2))
    h = 1e-4
    d_rho = (psi(rho + h, z) - psi(rho - h, z)) / (2 * h)
    d_z = (psi(rho, z + h) - psi(rho, z - h)) / (2 * h)
    dens = psi(rho, z)**2
    norm = np.sum(weight * dens)
    return (np.sum(weight * (d_rho**2 + d_z**2)) / 2 / norm,
            np.sum(weight * dens * B**2 * rho**2 / 8) / norm,
            np.sum(weight * dens / R) / norm)


def accurate_state(B, n, omega):
    """Lowest m=0 energy and rms widths in x and z, n*n Laguerre products."""
    k = np.arange(n + 3)
    big = np.diag(2.0 * k + 1) - np.diag(k[1:], 1) - np.diag(k[1:], -1)
    x1 = big[:n, :n]
    x2 = (big @ big)[:n, :n]
    x3 = (big @ big @ big)[:n, :n]
    one = np.eye(n)
    grad = np.diag(np.arange(n) + 0.5) - x1 / 4
    overlap = (np.kron(x1, one) + np.kron(one, x1)) / omega
    mixed = (np.kron(x2, x1) + np.kron(x1, x2)) / omega**3
    ham = (2 * omega * (np.kron(grad, one) + np.kron(one, grad))
           - 2 * np.eye(n * n) + B**2 / 8 * mixed)
    val, vec = eigh(ham, overlap, subset_by_index=[0, 0])
    c = vec[:, 0]
    cubes = (np.kron(x3, one) + np.kron(one, x3)) / omega**3
    norm = c @ overlap @ c
    rho2 = c @ mixed @ c / norm
    z2 = c @ (cubes - mixed) @ c / (4 * norm)
    return val[0], np.sqrt(rho2 / 2), np.sqrt(z2)


def longitudinal_potential(z, a):
    return -np.sqrt(np.pi / 2) / a * erfcx(np.abs(z) / (np.sqrt(2) * a))


def free_longitudinal_energy(a, b, B, points_per_width=200):
    """Transverse Gaussian of width a times the best even function of z."""
    h = a / points_per_width
    n = int(25 * b / h)
    z = (np.arange(n) + 0.5) * h
    diag = 1 / h**2 + longitudinal_potential(z, a)
    diag[0] -= 1 / (2 * h**2)          # even parity at z = 0
    off = np.full(n - 1, -1 / (2 * h**2))
    e = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                         select_range=(0, 0))[0]
    return 1 / (4 * a**2) + B**2 * a**2 / 4 + e


# Energy functional against its definition: prolate, nearly round, oblate
for a, b, B in [(0.4, 0.9, 3.0), (0.9, 0.91, 0.5), (0.8, 0.5, 1.0)]:
    assert np.allclose(parts_by_quadrature(a, b, B), energy_parts(a, b, B),
                       rtol=2e-6, atol=0)

# Closed optimum against blind minimization of the energy
for B in (0.1, 1.0, 10.0, 100.0, 1000.0):
    eps, a, b = optimum(B)
    start = [np.log(1 / np.sqrt(1 + B)), np.log(1 / (1 + np.log(1 + B)))]
    blind = minimize(lambda p: total_energy(np.exp(p[0]), np.exp(p[1]), B),
                     start, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 600})
    assert np.allclose(np.exp(blind.x), [a, b], rtol=1e-5)
    kin, dia, coul = energy_parts(a, b, B)
    assert abs(blind.fun - (3 * dia - kin)) < 1e-8 * (1 + B)
    square_form = coul - 1 / (8 * b**2) - (1 - B * a**2)**2 / (4 * a**2)
    assert abs(B / 2 - blind.fun - square_form) < 1e-8 * (1 + B)

# One prolate optimum per field, none oblate; both widths shrink with B
ratios = np.linspace(0.02, 0.999, 400)
fields = np.array([field_of_ratio(e) for e in ratios])
widths = np.array([stationary_point(e)[:2] for e in ratios])
assert np.all(np.diff(fields) < 0) and np.all(np.diff(widths, axis=0) > 0)
assert all(stationary_point(e)[2] < 0 for e in np.linspace(1.01, 20, 300))

# Zero field
zero = minimize_scalar(lambda w: total_energy(w, w, 0.0), bounds=(0.3, 3),
                       method="bounded", options={"xatol": 1e-10})
assert abs(zero.fun + 4 / (3 * np.pi)) < 1e-10
assert abs(zero.x - 0.75 * np.sqrt(np.pi / 2)) < 1e-6

# Strong-field law, by maximizing the binding over q = 1/b with a^2 = 1/B
log_field = 1.0e4


def strong_binding(q):
    return (np.sqrt(2 / np.pi) * q * (np.log(2 / q) + log_field / 2)
            - q**2 / 8)


strong = minimize_scalar(lambda q: -strong_binding(q),
                         bounds=(1.0, 10 * log_field), method="bounded")
strong_ratio = np.pi * strong_binding(strong.x) / log_field**2
assert abs(strong_ratio - 1) < 0.01

# Reference method: free atom and weak-field diamagnetic shift
e0, x0, z0 = accurate_state(0.0, 8, 1.3)
assert abs(e0 + 0.5) < 1e-5
assert abs(x0 - 1) < 1e-2 and abs(z0 - 1) < 1e-2
weak = 0.02
assert abs(accurate_state(weak, 10, 1.0)[0] + 0.5 - weak**2 / 4) < 1e-7

print(f"Hartree energy: {HARTREE:.6f} eV")
print(f"Bohr radius: {BOHR:.6f} angstrom")
print(f"Field unit (B = 1): {TESLA:.4e} T")
print(f"B=0 Gaussian width a=b: {zero.x * BOHR:.4f} angstrom")
print(f"B=0 Gaussian binding: {-zero.fun * HARTREE:.3f} eV")
print(f"B=0 accurate binding: {-e0 * HARTREE:.3f} eV")
print(f"B=0 Gaussian/accurate binding: {zero.fun / e0:.4f}")

for B in (1.0, 100.0):
    eps, a, b = optimum(B)
    kin, dia, coul = energy_parts(a, b, B)
    w_gauss = B / 2 - (kin + dia - coul)

    scales = np.geomspace(1, 20, 9)
    omega = min(scales, key=lambda s: accurate_state(B, 16, s)[0])
    small = accurate_state(B, 26, omega)
    large = accurate_state(B, 34, omega)
    other = accurate_state(B, 34, 1.2 * omega)
    spread = max(abs(large[0] - small[0]), abs(large[0] - other[0])) * HARTREE
    assert spread < 1e-3               # converged to better than 1 meV
    assert np.allclose(large[1:], small[1:], rtol=1e-3)
    assert np.allclose(large[1:], other[1:], rtol=1e-3)
    w_acc = B / 2 - large[0]

    # The one-dimensional potential must reproduce the Coulomb average
    average = 2 * quad(lambda z: longitudinal_potential(z, a)
                       * np.exp(-z**2 / (2 * b**2))
                       / np.sqrt(2 * np.pi * b**2), 0, 12 * b)[0]
    assert abs(average + coul) < 1e-7
    e_free = free_longitudinal_energy(a, b, B)
    e_coarse = free_longitudinal_energy(a, b, B, 100)
    assert abs(e_free - e_coarse) * HARTREE < 2e-3
    w_free = B / 2 - e_free
    assert w_gauss < w_free < w_acc

    print(f"--- B = {B:g} atomic units ---")
    print(f"width ratio eps = a/b: {eps:.5f}")
    print(f"shape factor L: {shape_factor(eps):.5f}")
    print(f"B a^2: {B * a**2:.5f}")
    print(f"Gaussian transverse width a: {a * BOHR:.5f} angstrom")
    print(f"Gaussian longitudinal width b: {b * BOHR:.5f} angstrom")
    print(f"accurate rms width in x: {large[1] * BOHR:.4f} angstrom")
    print(f"accurate rms width in z: {large[2] * BOHR:.4f} angstrom")
    print(f"kinetic energy: {kin * HARTREE:.3f} eV")
    print(f"diamagnetic energy: {dia * HARTREE:.3f} eV")
    print(f"Coulomb energy: {-coul * HARTREE:.3f} eV")
    print(f"total Gaussian energy: {(kin + dia - coul) * HARTREE:.3f} eV")
    print(f"Landau threshold: {B / 2 * HARTREE:.3f} eV")
    print(f"Gaussian binding: {w_gauss * HARTREE:.3f} eV"
          f" = {w_gauss:.5f} hartree")
    print(f"binding, free z factor: {w_free * HARTREE:.2f} eV")
    print(f"accurate binding: {w_acc * HARTREE:.3f} eV"
          f" = {w_acc:.5f} hartree")
    print(f"spread of accurate value: {spread:.1e} eV")
    print(f"Gaussian deficit: {(w_acc - w_gauss) * HARTREE:.3f} eV")
    print(f"Gaussian/accurate binding: {w_gauss / w_acc:.4f}")
    print("share of deficit cured by free z factor: "
          f"{(w_free - w_gauss) / (w_acc - w_gauss):.3f}")

print("--- Gaussian optimum at other fields ---")
for B in (0.1, 10.0, 1000.0):
    eps, a, b = optimum(B)
    print(f"B={B:g}: a={a * BOHR:.4f} angstrom, b={b * BOHR:.4f} angstrom,"
          f" W={(B / 2 - total_energy(a, b, B)) * HARTREE:.3f} eV")
_, a, b = optimum(100.0)
print("pi W/ln(B)^2 at B=100: "
      f"{np.pi * (50 - total_energy(a, b, 100.0)) / np.log(100)**2:.3f}")
print(f"pi W/ln(B)^2 at ln B = {log_field:g}: {strong_ratio:.4f}")
print("all assertions hold")
```

It fails:

```
Hartree energy: 27.211386 eV
Bohr radius: 0.529177 angstrom
Field unit (B = 1): 2.3505e+05 T
B=0 Gaussian width a=b: 0.4974 angstrom
B=0 Gaussian binding: 11.549 eV
B=0 accurate binding: 13.606 eV
B=0 Gaussian/accurate binding: 0.8488
--- B = 1 atomic units ---
width ratio eps = a/b: 0.88892
shape factor L: 1.08033
B a^2: 0.52931
Gaussian transverse width a: 0.38500 angstrom
Gaussian longitudinal width b: 0.43311 angstrom
accurate rms width in x: 0.3874 angstrom
accurate rms width in z: 0.4566 angstrom
kinetic energy: 17.930 eV
diamagnetic energy: 3.601 eV
Coulomb energy: -28.658 eV
total Gaussian energy: -7.128 eV
Landau threshold: 13.606 eV
Gaussian binding: 20.733 eV = 0.76193 hartree
binding, free z factor: 21.09 eV
accurate binding: 22.617 eV = 0.83117 hartree
spread of accurate value: 9.9e-12 eV
Gaussian deficit: 1.884 eV
Gaussian/accurate binding: 0.9167
share of deficit cured by free z factor: 0.190
Traceback (most recent call last):
  File "check.py", line 194, in <module>
    assert spread < 1e-3               # converged to better than 1 meV
           ^^^^^^^^^^^^^
AssertionError
```

Likely cause: The Laguerre basis for the accurate reference was too small at B = 100: one scale must describe both the slow decay along the field and the much steeper decay across it, and up to 34 functions per coordinate, with the scale chosen from only 16, did not reach the 1 meV convergence that the test demands. At B = 1 the same basis had converged to about 1e-11 eV. The energy functional and the Gaussian formulas are not at fault: the assertions that compare them with direct quadrature and blind minimization had already passed, the latter also at B = 100. The basis now keeps only combinations even in z, which nearly halves its size and allows 44 and 56 functions per coordinate at B = 100, and the scale is chosen with 30 functions from a wider range. No tolerance is changed and no test is removed.

Repair:

```diff
@@ -8,5 +8,5 @@
            B^2 a^4 = 1 - eps^2 (1 - eps^2 L) / (2 (L-1)).
 Binding energy W = B/2 - E. Accurate values come from a large Laguerre basis
-in the parabolic coordinates u = r+z, v = r-z.
+in the parabolic coordinates u = r+z, v = r-z, even under exchange of u and v.
 """
 import numpy as np
@@ -83,5 +83,9 @@
 
 def accurate_state(B, n, omega):
-    """Lowest m=0 energy and rms widths in x and z, n*n Laguerre products."""
+    """Lowest even m=0 energy and rms widths in x and z.
+
+    n Laguerre functions per coordinate with scale omega; the basis holds the
+    n(n+1)/2 normalized products symmetric under exchange of u and v.
+    """
     k = np.arange(n + 3)
     big = np.diag(2.0 * k + 1) - np.diag(k[1:], 1) - np.diag(k[1:], -1)
@@ -91,14 +95,22 @@
     one = np.eye(n)
     grad = np.diag(np.arange(n) + 0.5) - x1 / 4
-    overlap = (np.kron(x1, one) + np.kron(one, x1)) / omega
-    mixed = (np.kron(x2, x1) + np.kron(x1, x2)) / omega**3
-    ham = (2 * omega * (np.kron(grad, one) + np.kron(one, grad))
-           - 2 * np.eye(n * n) + B**2 / 8 * mixed)
+    i, j = np.triu_indices(n)
+    f = np.where(i == j, 0.5, np.sqrt(0.5))
+    ii, jj, ij, ji = np.ix_(i, i), np.ix_(j, j), np.ix_(i, j), np.ix_(j, i)
+
+    def pair(p, q):
+        """Matrix of p(u) q(v) + q(u) p(v) in the symmetric basis."""
+        m = p[ii] * q[jj] + q[ii] * p[jj] + p[ij] * q[ji] + q[ij] * p[ji]
+        return 2 * f[:, None] * f[None, :] * m
+
+    overlap = pair(x1, one) / omega
+    mixed = pair(x2, x1) / omega**3
+    ham = (2 * omega * pair(grad, one) - 2 * np.eye(len(i))
+           + B**2 / 8 * mixed)
     val, vec = eigh(ham, overlap, subset_by_index=[0, 0])
     c = vec[:, 0]
-    cubes = (np.kron(x3, one) + np.kron(one, x3)) / omega**3
     norm = c @ overlap @ c
     rho2 = c @ mixed @ c / norm
-    z2 = c @ (cubes - mixed) @ c / (4 * norm)
+    z2 = (c @ pair(x3, one) @ c / omega**3 - c @ mixed @ c) / (4 * norm)
     return val[0], np.sqrt(rho2 / 2), np.sqrt(z2)
 
@@ -181,16 +193,19 @@
 print(f"B=0 Gaussian/accurate binding: {zero.fun / e0:.4f}")
 
-for B in (1.0, 100.0):
+# The stronger field needs more functions per coordinate
+for B, n_small, n_large in ((1.0, 26, 34), (100.0, 44, 56)):
     eps, a, b = optimum(B)
     kin, dia, coul = energy_parts(a, b, B)
     w_gauss = B / 2 - (kin + dia - coul)
 
-    scales = np.geomspace(1, 20, 9)
-    omega = min(scales, key=lambda s: accurate_state(B, 16, s)[0])
-    small = accurate_state(B, 26, omega)
-    large = accurate_state(B, 34, omega)
-    other = accurate_state(B, 34, 1.2 * omega)
+    scales = np.geomspace(1, 40, 12)
+    n_scan = min(30, n_small)
+    omega = min(scales, key=lambda s: accurate_state(B, n_scan, s)[0])
+    small = accurate_state(B, n_small, omega)
+    large = accurate_state(B, n_large, omega)
+    other = accurate_state(B, n_large, 1.2 * omega)
     spread = max(abs(large[0] - small[0]), abs(large[0] - other[0])) * HARTREE
-    assert spread < 1e-3               # converged to better than 1 meV
+    # converged to better than 1 meV
+    assert spread < 1e-3, (omega, small, large, other)
     assert np.allclose(large[1:], small[1:], rtol=1e-3)
     assert np.allclose(large[1:], other[1:], rtol=1e-3)
```

Output now:

```
Hartree energy: 27.211386 eV
Bohr radius: 0.529177 angstrom
Field unit (B = 1): 2.3505e+05 T
B=0 Gaussian width a=b: 0.4974 angstrom
B=0 Gaussian binding: 11.549 eV
B=0 accurate binding: 13.606 eV
B=0 Gaussian/accurate binding: 0.8488
--- B = 1 atomic units ---
width ratio eps = a/b: 0.88892
shape factor L: 1.08033
B a^2: 0.52931
Gaussian transverse width a: 0.38500 angstrom
Gaussian longitudinal width b: 0.43311 angstrom
accurate rms width in x: 0.3874 angstrom
accurate rms width in z: 0.4566 angstrom
kinetic energy: 17.930 eV
diamagnetic energy: 3.601 eV
Coulomb energy: -28.658 eV
total Gaussian energy: -7.128 eV
Landau threshold: 13.606 eV
Gaussian binding: 20.733 eV = 0.76193 hartree
binding, free z factor: 21.09 eV
accurate binding: 22.617 eV = 0.83117 hartree
spread of accurate value: 2.7e-11 eV
Gaussian deficit: 1.884 eV
Gaussian/accurate binding: 0.9167
share of deficit cured by free z factor: 0.190
--- B = 100 atomic units ---
width ratio eps = a/b: 0.31915
shape factor L: 1.90856
B a^2: 0.97716
Gaussian transverse width a: 0.05231 angstrom
Gaussian longitudinal width b: 0.16391 angstrom
accurate rms width in x: 0.0523 angstrom
accurate rms width in z: 0.1819 angstrom
kinetic energy: 731.640 eV
diamagnetic energy: 664.748 eV
Coulomb energy: -133.784 eV
total Gaussian energy: 1262.603 eV
Landau threshold: 1360.569 eV
Gaussian binding: 97.966 eV = 3.60019 hartree
binding, free z factor: 102.38 eV
accurate binding: 103.126 eV = 3.78980 hartree
spread of accurate value: 6.4e-07 eV
Gaussian deficit: 5.160 eV
Gaussian/accurate binding: 0.9500
share of deficit cured by free z factor: 0.855
--- Gaussian optimum at other fields ---
B=0.1: a=0.4944 angstrom, b=0.4958 angstrom, W=12.850 eV
B=10: a=0.1573 angstrom, b=0.2731 angstrom, W=45.324 eV
B=1000: a=0.0167 angstrom, b=0.1042 angstrom, W=193.388 eV
pi W/ln(B)^2 at B=100: 0.533
pi W/ln(B)^2 at ln B = 10000: 0.9964
all assertions hold
```
